# Heat Released When Silicon Reduces Tantalum Pentoxide

## Problem

Tantalum pentoxide, Ta₂O₅, is in contact with silicon. The standard formation enthalpies at 298 K, per mole of formula unit, are

$$h(\mathrm{Ta_2O_5})=-2046,\qquad h(\mathrm{TaSi_2})=-119,\qquad h(\mathrm{SiO_2})=-911\ \mathrm{kJ/mol}.$$

Elements in their reference states have zero formation enthalpy. All phases are pure, separate and bulk-like, and reactants and products are compared at the same temperature and pressure.

**(a)** Silicon is in excess and the products are TaSi₂ and SiO₂. Balance the reaction and show that it releases about 470 kJ per mole of Ta₂O₅.

**(b)** How much of this heat comes from the transfer of oxygen to silicon, and how much from silicide formation?

**(c)** Let $n$ moles of silicon be supplied per mole of Ta₂O₅. Allow the phases Ta, Si, O₂, Ta₂O₅, TaSi₂ and SiO₂. Find the largest heat that can be released as a function of $n$, and prove that it is the largest. What does the result say about a silica layer lying between Ta₂O₅ and silicon?

**(d)** Estimate the Gibbs energy of the reaction in (a) at 1000 K from the rough values below, where $S$ is the entropy at $T_0=298.15$ K and $C_p$ a mean heat capacity between $T_0$ and 1000 K. Then estimate the effect of data errors and of glassy oxides on the reaction enthalpy.

| Phase | $S$, J/(mol K) | $C_p$, J/(mol K) | Density, g/cm³ |
|---|---:|---:|---:|
| Ta₂O₅ | 143 | 160 | 8.20 |
| Si | 19 | 24 | 2.33 |
| TaSi₂ | 75 | 75 | 9.10 |
| SiO₂ | 42 | 62 | 2.20 |

**(e)** A 10 nm Ta₂O₅ film lies on a silicon wafer 0.5 mm thick. For complete reaction, find the silicon consumed, the product thicknesses, the heat per area and the temperature rise of the wafer.

## Solution

### (a) Balance and reaction enthalpy

Write the reaction for one mole of Ta₂O₅ with unknown coefficients:

$$\mathrm{Ta_2O_5}+b\,\mathrm{Si}\rightarrow c\,\mathrm{TaSi_2}+d\,\mathrm{SiO_2}.$$

Conservation of tantalum gives $c=2$. Conservation of oxygen gives $5=2d$, so $d=5/2$. Silicon enters both products, hence

$$b=2c+d=4+\tfrac52=\tfrac{13}{2}.$$

Each coefficient is fixed in turn, so the balance is unique once the amount of Ta₂O₅ is set to one mole:

$$\mathrm{Ta_2O_5}+\tfrac{13}{2}\mathrm{Si}\rightarrow 2\,\mathrm{TaSi_2}+\tfrac52\mathrm{SiO_2}.$$

Enthalpy is a function of state, so its change may be computed along any path between the same end states. Take the oxide apart into elements, then form the products:

$$
\begin{aligned}
\mathrm{Ta_2O_5}&\rightarrow 2\,\mathrm{Ta}+\tfrac52\mathrm{O_2}, &\Delta H_1&=-h(\mathrm{Ta_2O_5})=+2046\ \mathrm{kJ},\\
2\,\mathrm{Ta}+4\,\mathrm{Si}&\rightarrow2\,\mathrm{TaSi_2}, &\Delta H_2&=2(-119)=-238\ \mathrm{kJ},\\
\tfrac52\mathrm{Si}+\tfrac52\mathrm{O_2}&\rightarrow\tfrac52\mathrm{SiO_2}, &\Delta H_3&=\tfrac52(-911)=-2277.5\ \mathrm{kJ}.
\end{aligned}
$$

The first line has a positive sign because it is the reverse of formation. When the lines are added, the metallic tantalum and the oxygen gas cancel, and the balanced reaction remains. Therefore

$$
\Delta H=2h(\mathrm{TaSi_2})+\tfrac52h(\mathrm{SiO_2})-h(\mathrm{Ta_2O_5})
=-238-2277.5+2046=-469.5\ \mathrm{kJ}.
$$

At constant pressure, with no work other than expansion, the heat released is $-\Delta H$, or about 470 kJ per mole of Ta₂O₅. Dividing by Avogadro's number and the elementary charge gives 4.87 eV per formula unit.

The counting unit matters. The same heat is about 235 kJ per mole of tantalum atoms and about 188 kJ per mole of SiO₂ formed.

### (b) Oxygen transfer and silicide formation

Suppose first that silicon takes the oxygen but leaves metallic tantalum:

$$\mathrm{Ta_2O_5}+\tfrac52\mathrm{Si}\rightarrow2\,\mathrm{Ta}+\tfrac52\mathrm{SiO_2}.$$

Its enthalpy change is $\Delta H_1+\Delta H_3=2046-2277.5=-231.5$ kJ. The remaining step, $2\,\mathrm{Ta}+4\,\mathrm{Si}\rightarrow2\,\mathrm{TaSi_2}$, contributes $-238$ kJ. The two parts are nearly equal.

The first part can be read as a competition for oxygen. Formation from the elements releases $2046/5=409.2$ kJ per mole of oxygen atoms in Ta₂O₅ and $911/2=455.5$ kJ in SiO₂. Silicon gains by the difference, 46.3 kJ, for each of five oxygen atoms, which gives 231.5 kJ. The formation enthalpy per formula unit would mislead here: that of Ta₂O₅ is the larger in magnitude, but it binds more oxygen.

Thus the reduction is exothermic even if no silicide forms. The silicide roughly doubles the heat, provided that enough silicon is available.

### (c) Dependence on the silicon supply

The system contains 2 mol Ta, $n$ mol Si and 5 mol O atoms. We seek the phase amounts with the lowest total enthalpy $H$. The heat released from the initial state is then

$$Q(n)=h(\mathrm{Ta_2O_5})-H_{\min}(n),$$

since the silicon initially present contributes zero.

A lower bound on $H$ follows from assigning an enthalpy $\mu$ to each kind of atom. Suppose these three numbers satisfy, for every allowed phase $p$,

$$h_p\geq a_p\mu_{\mathrm{Ta}}+b_p\mu_{\mathrm{Si}}+c_p\mu_{\mathrm{O}},$$

where $a_p,b_p,c_p$ count the atoms in its formula. Multiply by the amount $x_p\geq0$ and sum over phases. The atom totals are fixed, so

$$H=\sum_p x_ph_p\geq2\mu_{\mathrm{Ta}}+n\mu_{\mathrm{Si}}+5\mu_{\mathrm{O}}.$$

If equality holds for every phase actually present, the bound is reached and that mixture has the lowest enthalpy. There are three ranges of $n$. All values of $\mu$ below are in kJ/mol.

**Scarce silicon, $0\leq n\leq5/2$.** Try a mixture of $n$ SiO₂, $1-2n/5$ Ta₂O₅ and $4n/5$ Ta. These amounts conserve all three elements and are nonnegative. Equality for these phases requires

$$\mu_{\mathrm{Ta}}=0,\quad \mu_{\mathrm{O}}=-\frac{2046}{5}=-409.2,\quad \mu_{\mathrm{Si}}=-911+2(409.2)=-92.6.$$

The absent phases must satisfy the inequality. For Si, $0\geq-92.6$; for O₂, $0\geq-818.4$; for TaSi₂, $-119\geq-185.2$. All hold. Hence $H_{\min}=-92.6n-2046$ and

$$Q(n)=92.6\,n\ \mathrm{kJ}.$$

**Intermediate supply, $5/2\leq n\leq13/2$.** All oxygen is now in $5/2$ SiO₂. The remaining $n-5/2$ silicon atoms form $(n-5/2)/2$ TaSi₂, and $2-(n-5/2)/2$ Ta is left. Equality gives

$$\mu_{\mathrm{Ta}}=0,\quad\mu_{\mathrm{Si}}=-\frac{119}{2}=-59.5,\quad
\mu_{\mathrm{O}}=\frac{-911+59.5}{2}=-425.75.$$

For the absent phases, Si requires $0\geq-59.5$, O₂ requires $0\geq-851.5$, and Ta₂O₅ requires $-2046\geq-2128.75$. All hold. Therefore

$$Q(n)=-2046+59.5n+2128.75=231.5+59.5\left(n-\tfrac52\right)\ \mathrm{kJ}.$$

**Excess silicon, $n\geq13/2$.** The phases are 2 TaSi₂, $5/2$ SiO₂ and $n-13/2$ unreacted Si. Equality gives

$$\mu_{\mathrm{Si}}=0,\quad\mu_{\mathrm{Ta}}=-119,\quad\mu_{\mathrm{O}}=-455.5.$$

For Ta and O₂ the conditions are $0\geq-119$ and $0\geq-911$. For Ta₂O₅ the condition is $-2046\geq-238-2277.5=-2515.5$. All hold, and

$$Q(n)=-2046+2515.5=469.5\ \mathrm{kJ}.$$

The products assumed in (a) are therefore those of lowest enthalpy among the six phases when silicon is in excess. Numerical minimization over the phase amounts, with 20 mol Si supplied, gives 2.00 mol TaSi₂, 2.50 mol SiO₂ and $-469.5$ kJ without using the balanced equation.

With 1.7 mol Si the heat is 157.4 kJ, and with 5.0 mol it is 380.2 kJ. It reaches 469.5 kJ at 6.5 mol and is the same at 9.0 mol. The curve has a smaller slope after $n=5/2$ because a silicon atom then gains 59.5 kJ/mol by forming silicide, instead of 92.6 kJ/mol by taking oxygen. Tantalum-rich silicides are outside this phase set. Including them alters the result for $0<n<13/2$, where metallic tantalum is present in the mixtures above. Ta₅Si₃ violates the inequality in the intermediate range if its formation enthalpy is below $3(-59.5)=-178.5$ kJ/mol, and in the first range if it is below $3(-92.6)=-277.8$ kJ/mol. Tabulated values lie near $-305$ to $-335$ kJ/mol, which would raise the heat at 5.0 mol Si to about 410 kJ. The two lower ranges therefore describe the six-phase model, not the real Ta–Si–O system. The excess-silicon range would change only if $h(\mathrm{Ta_5Si_3})$ were below $5(-119)=-595$ kJ/mol.

**A silica layer in between.** In the first range, equality holds for both Ta₂O₅ and SiO₂. Any mixture of these two phases therefore reaches the lower bound for its own composition: no rearrangement among the six phases lowers its enthalpy. In the third range, the same holds for SiO₂ and Si. A closed silica layer thus has two contacts without an enthalpic drive to react, although Ta₂O₅ and Si on its two sides can still lower their enthalpy together. To do so, atoms must cross the layer. It can delay the reaction by slow transport, but it does not remove the driving force. This statement leaves out mixed oxides and interdiffusion.

### (d) Temperature, data errors and glassy oxides

**Gibbs energy.** At fixed temperature and pressure, the criterion for spontaneous reaction is $\Delta G<0$, with $\Delta G=\Delta H-T\Delta S$. Taking products minus reactants,

$$\Delta S(T_0)=2(75)+\tfrac52(42)-143-\tfrac{13}{2}(19)=-11.5\ \mathrm{J/K},$$

$$\Delta C_p=2(75)+\tfrac52(62)-160-\tfrac{13}{2}(24)=-11.0\ \mathrm{J/K}.$$

For constant $\Delta C_p$, integrate $d\Delta H/dT=\Delta C_p$ and $d\Delta S/dT=\Delta C_p/T$ from $T_0$ to $T$:

$$\Delta H(T)=\Delta H(T_0)+\Delta C_p(T-T_0),\qquad
\Delta S(T)=\Delta S(T_0)+\Delta C_p\ln\frac{T}{T_0}.$$

At 1000 K the enthalpy correction is $-11.0\times701.85$ J $=-7.7$ kJ, so $\Delta H=-477.2$ kJ. The entropy change becomes $-24.8$ J/K. Thus

$$\Delta G(1000\ \mathrm K)=-477.2+24.8=-452.4\ \mathrm{kJ}.$$

With these rough inputs, the driving force is about 450 kJ per mole of Ta₂O₅, some 4% smaller in magnitude than the heat at 298 K. The entropy term is small because no gas is consumed or produced. To cancel the enthalpy at 1000 K, the entropy change would have to be about $-477$ J/K, nearly twenty times the estimate. These figures are sensitive to the entropy of TaSi₂, which is not well fixed: each 10 J/(mol K) shifts $\Delta G$ at 1000 K by 20 kJ. A value of 56 instead of 75 J/(mol K) gives about $-414$ kJ, 12% smaller in magnitude than the heat at 298 K, and the factor of twenty falls to about eight. The sign is unaffected. The result would not carry over to a reaction that releases or consumes gas.

**Data errors.** Since $\Delta H$ is linear in the data,

$$\delta(\Delta H)=2\,\delta h(\mathrm{TaSi_2})+\tfrac52\,\delta h(\mathrm{SiO_2})-\delta h(\mathrm{Ta_2O_5}).$$

Assume error allowances of 10, 2 and 5 kJ/mol, respectively. If all three act in the same direction, the total is $20+5+5=30$ kJ, or about 6% of $\Delta H$. The figure 469.5 kJ is the arithmetic result of the given data. Under these allowances, the reaction enthalpy itself is known only to a few tens of kJ. The allowances are assumed, and that for TaSi₂ may be too small: a value of $-83$ instead of $-119$ kJ/mol would give $\Delta H=-397.5$ kJ and reduce the silicide part in (b) to 166 kJ. The sign is secure in any such case, because the oxygen transfer alone gives $-231.5$ kJ.

**Glassy oxides.** A glass has a higher enthalpy than its crystal. If the silica is glassy, with a rough excess of 9 kJ/mol, the products are raised by $\tfrac52(9)=22.5$ kJ and less heat is released. If the initial Ta₂O₅ is glassy, with an assumed excess of 30 kJ/mol, the reactants are raised and 30 kJ more is released. With both changes,

$$\Delta H=-469.5+22.5-30.0=-477.0\ \mathrm{kJ}.$$

The near cancellation depends on the assumed value for Ta₂O₅. Glassy silica alone would give $-447.0$ kJ.

### (e) A thin film on a wafer

The molar volume of a phase is its molar mass divided by its density; for Ta₂O₅ it is 53.9 cm³/mol. A film of thickness $t=10$ nm contains, per unit area,

$$N=\frac{10^{-8}\ \mathrm m}{53.9\times10^{-6}\ \mathrm{m^3/mol}}=1.856\times10^{-4}\ \mathrm{mol/m^2}.$$

A phase $p$ with coefficient $|\nu_p|$ and molar volume $V_p$ has the equivalent thickness

$$t_p=|\nu_p|\,\frac{V_p}{V(\mathrm{Ta_2O_5})}\,t.$$

Complete reaction consumes 14.5 nm of silicon and forms the equivalent of 9.7 nm TaSi₂ and 12.7 nm SiO₂. These are volumes per area; the products need not form two flat layers. The silica density in the table is that of the glass; crystalline quartz is denser and would give a smaller thickness. The heat below uses the given enthalpy, which is that of the crystal; by the estimate in (d), glassy silica alone would lower it by about 5%. With the densities in the table, the total volume falls by 11.8 cm³ per mole of Ta₂O₅, about 9%; with the density of quartz, 2.65 g/cm³, the fall would be about 23 cm³. At 1 bar the associated pressure–volume term is about 1 J, negligible beside 469.5 kJ, so the internal energy and enthalpy changes are practically equal. This holds for stress-free phases. In a film clamped to the wafer, a 9% shrinkage held elastically would store roughly 10 to 30 kJ per mole of Ta₂O₅ for biaxial moduli of 90 to 250 GPa, unless the stress relaxes.

The heat per area is

$$q=469.5\times10^3\times1.856\times10^{-4}=87.1\ \mathrm{J/m^2}.$$

The wafer's heat capacity per area is its moles of silicon per area times 24 J/(mol K), about $1.0\times10^3$ J/(m² K). If the heat spreads through the full wafer and none is lost, the temperature rises by about 0.09 K. This uses the mean heat capacity up to 1000 K; near room temperature that of silicon is closer to 20 J/(mol K), and the rise would be about 0.1 K. The large molar heat therefore does not imply appreciable heating of the wafer: the film contains too little material. A brief local rise near the reacting interface is not covered by this estimate.

The bulk treatment also needs a film that is not too thin. An assumed extra interface energy of 1.0 J/m² is about 1% of $q$ at 10 nm. Because $q$ is proportional to film thickness, the two would be equal at 0.11 nm. That is of atomic size, where bulk enthalpies no longer apply.

**Limits for real films.** In a real film the reaction may remain incomplete, since transport through the interfacial layer can be slow. If only 10% of the Ta₂O₅ reacts, the heat falls to 8.7 J/m² and the silica formed to about 1.3 nm, provided the reacted part goes fully to TaSi₂ and SiO₂, so that the heat per mole reacted is unchanged. If it stops at metallic tantalum, the same silica comes with 231.5 kJ per mole reacted, or 4.3 J/m². An anneal in oxygen breaks another assumption, that of a closed system. Silicon can then oxidize with outside oxygen, releasing about 900 kJ per mole of Si for glassy silica, and silica can grow without any reduction of Ta₂O₅. The presence of silica alone therefore does not show that the reaction in (a) has occurred. The negative $\Delta G$ permits that reaction, but its rate requires separate knowledge of diffusion and interface kinetics.

The computed values are collected in the numerical output below.

## Calculated quantities

```
Formation enthalpy Ta2O5: -2046 kJ/mol
Formation enthalpy TaSi2: -119 kJ/mol
Formation enthalpy SiO2: -911 kJ/mol
Minimization, 20 Si supplied: TaSi2 2.00 mol, SiO2 2.50 mol
Si consumed per Ta2O5: 6.50 mol
Silicide term 2 h(TaSi2): -238.0 kJ
Silica term 5/2 h(SiO2): -2277.5 kJ
Reaction enthalpy, Hess: -469.5 kJ per mol Ta2O5
Reaction enthalpy, minimization: -469.5 kJ per mol Ta2O5
Heat released per formula unit: 4.87 eV
Oxygen-transfer part: -231.5 kJ
Heat per Si, first 2.5 Si: 92.6 kJ/mol
Heat per Si, next 4 Si: 59.5 kJ/mol
Heat released with 1.7 Si: 157.4 kJ
Heat released with 2.5 Si: 231.5 kJ
Heat released with 5.0 Si: 380.2 kJ
Heat released with 6.5 Si: 469.5 kJ
Heat released with 9.0 Si: 469.5 kJ
Assumed data error Ta2O5: 5 kJ/mol
Assumed data error TaSi2: 10 kJ/mol
Assumed data error SiO2: 2 kJ/mol
Worst-case error of reaction enthalpy: 30 kJ
Rough Ta2O5: S 143, mean Cp 160 J/(mol K), density 8.20 g/cm3
Rough Si: S 19, mean Cp 24 J/(mol K), density 2.33 g/cm3
Rough TaSi2: S 75, mean Cp 75 J/(mol K), density 9.10 g/cm3
Rough SiO2: S 42, mean Cp 62 J/(mol K), density 2.20 g/cm3
Reference and anneal temperature: 298.15 K, 1000 K
Entropy change at 298 K: -11.5 J/K
Heat-capacity change: -11.0 J/K
Reaction enthalpy at 1000 K: -477.2 kJ
Entropy change at 1000 K: -24.8 J/K
Gibbs energy change at 1000 K: -452.4 kJ
Rough glass excess enthalpy SiO2: 9 kJ/mol
Assumed glass excess enthalpy Ta2O5: 30 kJ/mol
Shift from glassy SiO2: +22.5 kJ
Shift from glassy Ta2O5: -30.0 kJ
Reaction enthalpy, both oxides glassy: -477.0 kJ
Ta2O5 film: 10 nm; wafer: 0.5 mm
Ta2O5 molar volume: 53.9 cm3/mol
Ta2O5 per area: 1.856e-04 mol/m2
Si layer consumed: 14.5 nm
TaSi2 equivalent thickness: 9.7 nm
SiO2 equivalent thickness: 12.7 nm
Heat per area: 87.1 J/m2
Wafer temperature rise: 0.088 K
Volume change: -11.8 cm3 per mol Ta2O5
Pressure-volume term at 1 bar: -1.18 J
Assumed extra interface energy: 1.0 J/m2
Film thickness where it equals the heat: 0.11 nm
```
